# Roughness scattering by parallel displacements of quantum-well walls

An electron of constant effective mass $m$ moves in a symmetric well with a flat bottom, nominal width $L$ and barrier height $V_0$. The growth direction is $z$, and $\mathbf r=(x,y)$ is the in-plane position. Roughness puts the left wall at $z=-L/2+\Delta_1(\mathbf r)$ and the right wall at $z=L/2+\Delta_2(\mathbf r)$. Both displacements are positive along $+z$, so equal displacements move the well without changing its width. There is no electric field along $z$ until part (f).

Without roughness the states are $\varphi_n(z)e^{i\mathbf k\cdot\mathbf r}/\sqrt A$, with energies $E_n+\varepsilon_k$, $\varepsilon_k=\hbar^2k^2/2m$ and in-plane area $A$. The $\varphi_n$ are real and normalized, and $n=1,2,\dots$ counts bound states upwards. Their parity is $(-1)^{n+1}$.

For numbers we use rough values for a GaAs/AlGaAs well: $L=10$ nm, $V_0=0.30$ eV and $m=0.067\,m_e$, so that $\hbar^2/2m=0.5687$ eV nm².

## (a) The matrix element for two displaced walls

**Find the matrix element between subbands $m$ and $n$ to first order in the displacements. What remains when $\Delta_1=\Delta_2=\Delta$?**

**Solution.** With the step function $\theta$, the potential is

$$V=V_0\left[\theta\!\left(-\tfrac L2+\Delta_1-z\right)+\theta\!\left(z-\tfrac L2-\Delta_2\right)\right].$$

Moving the left wall to the right adds barrier, and moving the right wall to the right removes it. The linear change is therefore

$$\delta V=V_0\left[\Delta_1\,\delta(z+\tfrac L2)-\Delta_2\,\delta(z-\tfrac L2)\right].$$

Let $P=(-1)^{m+n}$ be the product of the two parities. Then $\varphi_m\varphi_n$ at the left wall is $P$ times its value at the right wall. Write that right-wall value as $s|\varphi_m\varphi_n|$, with $s=\pm1$, and define the one-wall coupling

$$F_{mn}=V_0\,|\varphi_m(L/2)\,\varphi_n(L/2)| .$$

Integration over $z$ gives

$$M_{mn}(\mathbf r)=s\,F_{mn}\,(P\Delta_1-\Delta_2).$$

For parallel walls this becomes $M_{mn}=sF_{mn}(P-1)\Delta$, which has two cases:

- Equal parity, $P=1$: $M_{mn}=0$. This includes $m=n$, so there is no first-order intrasubband scattering.
- Opposite parity, $P=-1$: $M_{mn}=-2sF_{mn}\Delta$, twice the one-wall magnitude.

Within a subband, one wall pushes the level up while the other lowers it by the same amount. For opposite parities the wave-function product changes sign between the walls, and the two contributions add.

Replacing the thin slab of changed potential by a delta function assumes that the wave function changes little over the displacement. In the barrier this means $\kappa_n|\Delta|\ll1$, where $\kappa_n$ is the decay constant there. The first-order result itself survives beyond this condition, with a relative error of order $|\Delta|/L$ for gentle slopes. Moving one wall of the 10 nm well by 0.28 nm shifts the lowest level within 3 to 4.4 per cent of the first-order value for barriers from 0.3 eV up to $10^4$ eV, where $\kappa_1|\Delta|=37$.

## (b) The size of the coupling

**Express $F_{mn}$ through the energies of the finite well, and evaluate it.**

**Solution.** Inside the well an even state is $A_n\cos k_nz$, with $E_n=\hbar^2k_n^2/2m$. In the barrier it decays as $e^{-\kappa_n|z|}$, where $k_n^2+\kappa_n^2=k_0^2=2mV_0/\hbar^2$. Continuity of $\varphi$ and $\varphi'$ gives $k_n\tan(k_nL/2)=\kappa_n$, hence $\cos^2(k_nL/2)=k_n^2/k_0^2$. The norm is

$$\frac1{A_n^2}=\frac L2+\frac{\sin k_nL}{2k_n}+\frac{\cos^2(k_nL/2)}{\kappa_n}.$$

By the matching condition the second term is $\kappa_n\cos^2(k_nL/2)/k_n^2$. The last two terms together are

$$\cos^2\!\frac{k_nL}{2}\;\frac{\kappa_n^2+k_n^2}{k_n^2\kappa_n}=\frac1{\kappa_n}.$$

Thus $A_n^2=2/L_n$ with $L_n=L+2/\kappa_n$. For odd states, $-k_n\cot(k_nL/2)=\kappa_n$ gives $\sin^2(k_nL/2)=k_n^2/k_0^2$, and the same steps lead to the same norm. In both cases

$$V_0\varphi_n^2(L/2)=V_0\,\frac2{L_n}\,\frac{k_n^2}{k_0^2}=\frac{2E_n}{L_n},\qquad F_{mn}=2\sqrt{\frac{E_mE_n}{L_mL_n}} .$$

The diagonal element can be checked from the levels. The matching conditions are equivalent to $k_nL=n\pi-2\arcsin(k_n/k_0)$. Differentiating with respect to $L$ gives $(L+2/\kappa_n)\,dk_n/dL=-k_n$, so $dE_n/dL=-2E_n/L_n=-F_{nn}$. This is the energy change when one wall moves outward.

The two lowest states have $E_1=34.21$ meV, $L_1=12.93$ nm and $E_2=132.59$ meV, $L_2=13.69$ nm. Therefore

$$F_{11}=\frac{2(34.21)}{12.93}=5.29\ \text{meV/nm},\qquad F_{21}=2\sqrt{\frac{34.21\times132.59}{12.93\times13.69}}=10.13\ \text{meV/nm}.$$

Parallel walls give $|M_{21}/\Delta|=20.25$ meV/nm.

For hard walls $L_n\to L$ and $E_n\to\hbar^2\pi^2n^2/2mL^2$, so $|M_{21}/\Delta|\to8\pi^2(\hbar^2/2m)/L^3=44.9$ meV/nm. At this width and barrier height the hard-wall formula is too large by a factor of 2.2.

## (c) Why the diagonal element vanishes

**Derive the parallel-wall result without assuming sharp walls. Which part survives if the barriers are unequal?**

**Solution.** For any rigidly displaced profile, $V(z-\Delta)-V(z)=-\Delta V'(z)$ to first order. Let $H=-(\hbar^2/2m)\partial_z^2+V(z)$. Since $\partial_z$ commutes with the kinetic term, $[\partial_z,H]=V'$. With $D_{mn}=\langle m|\partial_z|n\rangle$,

$$\langle m|V'|n\rangle=(E_n-E_m)D_{mn},\qquad \frac{M_{mn}}\Delta=(E_m-E_n)D_{mn}.$$

The diagonal element is zero because the mean force on a bound stationary state is zero. This needs no symmetry, so it holds for unequal barriers as well.

To bring in the dipole element $z_{mn}$, use $[z,H]=(\hbar^2/m)\partial_z$. It gives $D_{mn}=(m/\hbar^2)(E_n-E_m)z_{mn}$, and hence

$$\frac{M_{mn}}\Delta=-\frac m{\hbar^2}(E_m-E_n)^2z_{mn}.$$

In a symmetric well $z_{mn}$ vanishes for equal parity. With unequal barriers the states have no parity, and different subbands may couple whenever $z_{mn}\ne0$.

A uniform displacement also has a nonzero $M_{21}$, yet it scatters nothing. It has no Fourier component at $\mathbf q\ne0$, so $\mathbf k$ is conserved and a transition between different $E_n$ cannot conserve energy. The off-diagonal element then describes the shift of the wave function, $\delta\varphi_n=-\Delta\varphi_n'$.

## (d) What survives beyond first order

**Transform to coordinates that follow the walls, and identify the remaining intrasubband coupling.**

**Solution.** The Hamiltonian with parallel rough walls is $(\mathbf p_\parallel^2+p_z^2)/2m+V(z-\Delta(\mathbf r))$. Take $U=e^{-i\Delta(\mathbf r)p_z/\hbar}$. Then $U^\dagger zU=z+\Delta$, which straightens the walls, and $U^\dagger\mathbf p_\parallel U=\mathbf p_\parallel-\nabla\Delta\,p_z$. Without approximation,

$$\tilde H=\frac{p_z^2}{2m}+V(z)+\frac{(\mathbf p_\parallel-\nabla\Delta\,p_z)^2}{2m}.$$

Expanding the square, we find the linear and quadratic perturbations

$$\tilde H_1=-\frac{\mathbf p_\parallel\!\cdot\!\nabla\Delta+\nabla\Delta\!\cdot\!\mathbf p_\parallel}{2m}\,p_z,\qquad \tilde H_2=\frac{|\nabla\Delta|^2p_z^2}{2m}.$$

Let $\Delta_{\mathbf q}=\langle\mathbf k'|\Delta|\mathbf k\rangle$ with $\mathbf q=\mathbf k'-\mathbf k$. The gradient has element $i\mathbf q\Delta_{\mathbf q}$, and $(\mathbf k'+\mathbf k)\cdot\mathbf q=k'^2-k^2$. With $p_z=-i\hbar\partial_z$,

$$\langle m\mathbf k'|\tilde H_1|n\mathbf k\rangle=-(\varepsilon_{k'}-\varepsilon_k)D_{mn}\Delta_{\mathbf q}.$$

Energy conservation sets $\varepsilon_{k'}-\varepsilon_k=E_n-E_m$, which recovers part (c). Within a subband $D_{nn}=0$, because $\varphi_n$ is real and vanishes at infinity. The surviving coupling is second order: $\tilde H_2$ acts directly, and $\tilde H_1$ acts twice through other subbands.

## (e) A ripple as a test of the selection rule

**For $\Delta=a\cos Gx$, find the band gaps that distinguish the couplings, and compare them with a full two-dimensional calculation.**

**Solution.** The ripple connects $k$ with $k\pm G$, with Fourier amplitude $a/2$. Two degenerate states coupled by $v$ split by $2|v|$. To first order this gives:

- At $k=\pm G/2$ in subband 1, rippling one wall opens a gap $aF_{11}$; parallel ripples open none.
- Where subband 1 at $k+G$ crosses subband 2 at $k$, parallel ripples open a gap $a|M_{21}/\Delta|$.

At momentum transfer $2G$ the second-order coupling appears. Consider subband 1 at $-G$ and $+G$, and set $g=\hbar^2G^2/2m$ and $T_1=\langle1|p_z^2|1\rangle/2m$. Since $|\nabla\Delta|^2=a^2G^2(1-\cos2Gx)/2$, the direct element of $\tilde H_2$ is $-a^2G^2T_1/4$.

The indirect route passes through subband $n$ at $k=0$. Its first element is $+g(a/2)D_{n1}$. The second is $-g(a/2)D_{1n}=+g(a/2)D_{n1}$, because $D$ is antisymmetric. The energy denominator is $E_1+g-E_n$. Adding both contributions and doubling the magnitude,

$$\text{gap}=\frac{a^2}{2}\left[G^2T_1+\sum_{n\ne1}\frac{g^2D_{n1}^2}{E_n-E_1-g}\right],$$

valid here because $g<E_2-E_1$.

The comparison diagonalizes the original rippled potential in plane waves along $x$ and sine functions along $z$, in a 30 nm box. The walls are graded as error functions of width 0.5 nm, and the formulas use the states of this graded well. The intrasubband cases have $G=0.25$ nm⁻¹.

| Case | Diagonalization (µeV) | Formula (µeV) |
|---|---:|---:|
| Subband 1, one wall, $a=0.02$ nm | 109.50 | 109.50 |
| Subbands 1 and 2, parallel, $a=0.01$ nm | 207.35 | 207.36 |
| Subband 1, transfer $2G$, parallel, $a=0.1$ nm | 12.589 | 12.594 |

For parallel walls with $a=0.02$ nm, the gap at $k=\pm G/2$ is zero within rounding error. This special ripple has an additional protection. A half-period shift combined with $z\to-z$ leaves the potential unchanged. Applied twice, it gives a full period, whose phase at the zone boundary is $-1$; its own eigenvalues are therefore $\pm i$. Complex conjugation exchanges them at the same energy, so the states are degenerate.

Lowering the left barrier to 0.2 eV removes that symmetry. The computed gap is then 0.006 µeV, still tiny beside the one-wall gap. It comes from the box, whose ends do not follow the ripple. A hard end at distance $d=10$ nm from the left wall pushes on the wave-function tail with a force of about $4\kappa^2(\hbar^2/2m)\varphi_1^2(-L/2)e^{-2\kappa d}$. With $\kappa=0.54$ nm⁻¹ and $\varphi_1^2(-L/2)=0.024$ nm⁻¹ on that side, this is $3\times10^{-7}$ eV/nm, and multiplication by $a$ gives the computed gap. This supports the force argument of part (c) independently of parity.

For the equal-parity subbands 1 and 3, parallel ripples with $a=0.01$ nm leave a splitting of 0.22 µeV at the nominal crossing. This is not a residual coupling. The half-period shift combined with $z\to-z$ multiplies subband $n$ at $k+jG$ by $e^{i\pi k/G}(-1)^j(-1)^{n+1}$, so subband 1 at $k+G$ and subband 3 at $k$ belong to different symmetry sectors and cross exactly. The ripple only shifts the two levels by different amounts, and a slight change of $k$ closes the splitting. The one-wall scale $aF_{31}$ is 124 µeV in this box and 122 µeV in a 44 nm box, because state 3 is weakly bound.

## (f) Two departures: a field and imperfect correlation

**What replaces the cancellation if a potential slope stays fixed while the walls move? What if the displacements are only partly correlated?**

**Solution.** Add a potential energy $fz$ that does not follow the walls. In a stationary state the total mean force vanishes, so $\langle V_{\rm wall}'\rangle+f=0$. Moving the walls alone gives

$$M_{11}=-\Delta\langle V_{\rm wall}'\rangle=f\Delta .$$

The electron is carried up or down the slope, and its energy follows $\Delta(\mathbf r)$. The tilt has to remain weak enough for the state to be effectively bound. A field of 0.02 MV/cm corresponds to $f=2.00$ meV/nm. The wall densities computed in the tilted well give a wall element of 2.00 meV/nm, as required. The cancellation therefore requires that potentials which do not follow the walls exert no mean force on the electron. A fixed potential symmetric about the well centre ensures this by parity. A flat bottom alone ensures it only approximately, because a slope in one barrier acts on the tail of the wave function: 0.04 MV/cm starting 0.2 nm beyond the right wall gives $M_{11}/\Delta=0.04$ meV/nm, under one per cent of $F_{11}$.

For partial correlation, let both walls have zero mean displacement and rms value $\sigma$, with $\langle\Delta_1\Delta_2\rangle=c\sigma^2$. Squaring the result of part (a),

$$\langle M_{mn}^2\rangle=F_{mn}^2\langle(P\Delta_1-\Delta_2)^2\rangle=2(1-Pc)F_{mn}^2\sigma^2,$$

where $P^2=1$ was used. Assume that the cross-covariance of the walls has the same shape as the covariance of each wall, so that $c$ is the same at every $q$. At fixed $\sigma$, correlation then multiplies the intrasubband scattering rate of uncorrelated walls by $1-c$, and the opposite-parity rate by $1+c$.

## (g) Rates in the 10 nm well

**Calculate the transition rate from the bottom of subband 2 to subband 1 for parallel walls, and the roughness-limited mobility in subband 1 for uncorrelated walls.**

**Solution.** Take the covariance $\sigma^2e^{-r^2/\Lambda^2}$, with $\sigma=0.28$ nm and $\Lambda=8$ nm. Its two-dimensional Fourier transform is

$$S(q)=\pi\sigma^2\Lambda^2e^{-q^2\Lambda^2/4},\qquad \langle|\Delta_{\mathbf q}|^2\rangle=S(q)/A .$$

In the golden rule, replace $\sum_{\mathbf k'}$ by $A\int k'dk'd\theta/(2\pi)^2$ and use $k'dk'=(m/\hbar^2)d\varepsilon'$. The energy delta function then leaves an angular mean:

$$W_{21}=\frac m{\hbar^3}\left|\frac{M_{21}}\Delta\right|^2\langle S(q)\rangle_\theta .$$

From $k=0$ in subband 2 the final wave number is fixed: $q=\sqrt{2m(E_2-E_1)}/\hbar=0.416$ nm⁻¹, where $S=0.990$ nm⁴. Since $m/\hbar^2=1/(2\times0.5687)$ in eV⁻¹ nm⁻²,

$$\hbar W_{21}=\frac{(0.02025)^2\times0.990}{2\times0.5687}=3.57\times10^{-4}\ \text{eV},$$

so $W_{21}=5.4\times10^{11}$ s⁻¹, a lifetime of 1.8 ps. Uncorrelated walls of the same $\sigma$ and $\Lambda$ give 3.7 ps.

The rate depends strongly on $\Lambda$. At fixed $q$, $d\ln S/d\ln\Lambda=2-q^2\Lambda^2/2\approx-3.5$, so a one per cent longer correlation length lowers the rate by about 3.5 per cent.

For elastic scattering within subband 1, momentum relaxation adds the weight $1-\cos\theta$, and $q=2k\sin(\theta/2)$. With uncorrelated walls the squared coupling is $2F_{11}^2$:

$$\frac1\tau=\frac m{\hbar^3}\,2F_{11}^2\,\langle(1-\cos\theta)S(q)\rangle_\theta .$$

At 10 meV kinetic energy, $k=0.133$ nm⁻¹ and the angular mean is 7.08 nm⁴. Thus $1/\tau=5.3\times10^{11}$ s⁻¹, and the unscreened mobility $e\tau/m$ is $5.0\times10^4$ cm²/Vs. For $c=0.9$ it is ten times larger. For $c=1$ the first-order rate is zero, but the second-order terms of part (d) keep the mobility from being infinite.

## (h) Reading the numbers for a real well

**Which neglected effects matter most at 77 K?**

**Solution.** Optical-phonon emission competes with the 2→1 roughness transition. For bulk phonons of energy $\hbar\omega$, wave vector $\mathbf Q=(\mathbf q,q_z)$ and crystal volume $\Omega$, the Fröhlich coupling is

$$|C_Q|^2=\frac{e^2\hbar\omega}{2\epsilon_0\Omega Q^2}\left(\frac1{\epsilon_\infty}-\frac1{\epsilon_s}\right).$$

The sum over $q_z$ uses $\int dq_z\,e^{iq_zu}/(q^2+q_z^2)=\pi e^{-q|u|}/q$. With $\rho=\varphi_1\varphi_2$ it produces the overlap $B=\iint\rho(z)\rho(z')e^{-q|z-z'|}dz\,dz'$. The in-plane sum supplies the density of states $Am/2\pi\hbar^2$. Neglecting thermal phonons,

$$W_{\rm ph}=\frac{e^2m\omega}{4\epsilon_0\hbar^2q}\left(\frac1{\epsilon_\infty}-\frac1{\epsilon_s}\right)B .$$

Rough values $\hbar\omega=36$ meV, $\epsilon_\infty=10.9$ and $\epsilon_s=12.9$ give $q=0.331$ nm⁻¹, $B=0.16$ and a lifetime of 0.67 ps. In this model phonon emission is therefore about 2.7 times faster than roughness scattering, even for parallel walls. The factor depends on the assumed $\Lambda$. At fixed $\sigma$ it is smallest, 1.3, at $\Lambda=4.8$ nm, where the roughness spectrum at the 2→1 wave number peaks, and it is 8 at $\Lambda=10$ nm.

The chosen $\sigma$ is roughly one GaAs monolayer; $\Lambda$ is an assumed value of plausible size. Perfect correlation is an idealization, since the two interfaces are grown separately. The first-order rms element is $F_{11}\sigma=1.48$ meV for one rough wall and, from part (f), 0.66 meV for two walls with $c=0.9$. With perfectly parallel walls, a field of 0.02 MV/cm alone restores 0.56 meV. Its square is 7 per cent of the uncorrelated-wall value, so the same spectrum would limit the mobility to about $7\times10^5$ cm²/Vs.

The other corrections are as follows:

- **Second order.** For parallel walls, the mean shift of the subband-1 edge is 0.13 meV from the wall slopes and $-0.04$ meV from virtual transitions to subband 2. These are level shifts, not scattering amplitudes, but they set the energy scale. Although $\kappa_1\sigma=0.19$, moving one wall by $\pm\sigma$ shifts $E_1$ within about 3 per cent of $\mp F_{11}\sigma$.
- **Barrier mass.** A barrier mass of $0.097\,m_e$ lowers $|M_{21}/\Delta|$ to 18.8 meV/nm and $E_2-E_1$ from 98.4 to 93.7 meV. With the in-plane mass held fixed, the smaller coupling and larger $S(q)$ nearly cancel in $W_{21}$. The intrasubband coupling $-dE_1/dL$ falls from 5.29 to 4.74 meV/nm, which raises the mobility for uncorrelated walls by about 25 per cent.
- **Nonparabolicity.** A two-band estimate with a 1.5 eV gap raises the mass defined by $\hbar^2k^2/2E$ by about 8 per cent at $E=E_2$. The density-of-states mass $(\hbar^2/2)\,dk^2/dE$, which enters the golden-rule rates, rises by about 15 per cent there.
- **Screening.** For a thin degenerate layer the static dielectric factor at $q=2k$ is 1.7. This well is neither thin ($qL\approx2.7$) nor fully degenerate at 77 K. Its form factor of 0.55 and a polarizability reduced to 0.62 of the zero-temperature value lower the dielectric factor to 1.25. The squared intrasubband coupling there is then reduced by about 1.6 rather than 3. Smaller $q$ is screened more strongly. Averaged over all scattering angles, screening roughly doubles the mobility at 10 meV for uncorrelated walls, from $5.0\times10^4$ to about $1.0\times10^5$ cm²/Vs, and it raises the 77 K thermal average given below to about $1.9\times10^5$ cm²/Vs.
- **Temperature.** With the Fermi level 10 meV above $E_1$, the occupation at the bottom of subband 2 is about $10^{-6}$. The 2→1 rate therefore concerns injected or optically excited electrons, while equilibrium transport takes place in subband 1. The mobilities above use $\tau$ at the single energy 10 meV. At 77 K, $k_BT=6.6$ meV and $\tau$ grows with energy, so the thermal average raises the unscreened value for uncorrelated walls from $5.0\times10^4$ to about $1.2\times10^5$ cm²/Vs.

The mobilities include roughness alone, not impurities, alloy disorder or phonons. The numerical output after the text gives the remaining intermediate values.

## Numbers as computed

```
well width 10.0 nm, barrier 0.30 eV, mass 0.067 m_e
roughness rms 0.28 nm, correlation length 8.0 nm
hbar^2/(2m) = 0.5687 eV nm^2
state 1: E = 34.21 meV, kappa = 0.6837 1/nm, L_n = 12.925 nm
state 2: E = 132.59 meV, kappa = 0.5426 1/nm, L_n = 13.686 nm
state 3: E = 271.50 meV, kappa = 0.2239 1/nm, L_n = 18.934 nm
E2-E1 = 98.38 meV
one-wall F11 = 5.293 meV/nm, F21 = 10.127 meV/nm, F31 = 12.321 meV/nm
parallel walls |M21|/D = 20.254 meV/nm
hard-wall value of |M21|/D = 44.90 meV/nm
-- exact diagonalization, graded walls, erf width 0.5 nm, box 30 nm --
intrasubband ripple: G = 0.25 1/nm, amplitude 0.02 nm
gap, one wall: 109.496 ueV; a*F11: 109.496 ueV
gap, parallel walls: 5.2e-09 ueV
gap, parallel walls, left barrier 0.2 eV: 6.1e-03 ueV
second-order gap at transfer 2G, amplitude 0.1 nm: 12.589 ueV; formula 12.594 ueV
1-2 crossing gap, amplitude 0.01 nm: 207.35 ueV; formula 207.36 ueV
1-3 crossing gap, parallel walls: 0.216 ueV; one-wall scale a*F31: 123.71 ueV
-- rates --
wave number for 2->1 from k=0: 0.4159 1/nm
S(q) there: 0.9896 nm^4; S(0): 15.763 nm^4
2->1 roughness rate, parallel walls: 5.423e+11 1/s, lifetime 1.84 ps
2->1 lifetime, uncorrelated walls: 3.69 ps
subband 1 kinetic energy 10 meV: k = 0.1326 1/nm, density if degenerate 2.80e+11 1/cm^2
angular mean of (1-cos)S: 7.077 nm^4
momentum relaxation, uncorrelated walls: 5.297e+11 1/s
unscreened mobility, uncorrelated walls: 4.956e+04 cm^2/Vs
unscreened mobility, correlation 0.9: 4.956e+05 cm^2/Vs
-- neglected effects --
one-wall rms first-order element F11*sigma: 1.482 meV
kappa_1*sigma = 0.191
rms wall slope 0.0700; kinetic energy along z 26.47 meV
second-order shifts: slope term 0.130 meV, virtual subband 2 -0.044 meV
field 0.02 MV/cm: wall element 2.000 meV/nm, slope 2.000 meV/nm, times sigma 0.560 meV
barrier mass 0.097 m_e: E2-E1 = 93.66 meV, |M21|/D = 18.811 meV/nm
nonparabolic mass increase at E2 (gap 1.5 eV): 7.7 percent
screening wave number 0.1963 1/nm; dielectric factor at 2k 1.74, squared 3.03
kT at 77 K = 6.64 meV; occupation at bottom of subband 2: 1.6e-06
phonon 36 meV, eps 12.9 and 10.9: q = 0.3312 1/nm, overlap 0.1595
phonon emission 2->1: 1.490e+12 1/s, lifetime 0.67 ps
```
